# Appendix A. The localised Hartree–Fock and common-energy-denominator exchange potential

## A.1 Premises and notation

Hartree atomic units are used in Sections A.1–A.6. The electrons are non-relativistic, their spins are collinear, and they move in a real multiplicative external potential $v_{\mathrm{ext}}$. They interact through the real symmetric kernel $w(\mathbf r,\mathbf r')=1/|\mathbf r-\mathbf r'|$. Exchange couples electrons of equal spin, so we treat one spin channel $\sigma$ and suppress its label except on the density $n_\sigma$. Three premises are made.

1. The Kohn–Sham state is a single determinant, and correlation is omitted. The $N$ electrons of the channel occupy the lowest eigenfunctions of
$$
\hat h_s=-\tfrac12\nabla^2+v_{\mathrm{ext}}+v_{\mathrm{Ha}}+v,\qquad \hat h_s\phi_p=\varepsilon_p\phi_p . \tag{A1}
$$
Here $v_{\mathrm{Ha}}$ is the Hartree potential of the density of both spins, and $v$ is the real multiplicative exchange potential to be found.
2. The orbitals, which may be complex, form a complete orthonormal set, and a gap separates the occupied from the unoccupied levels.
3. The density $n_\sigma$ is positive at the points where $v$ is evaluated.

The indices $i,j,k,l$ label occupied orbitals, $a$ labels unoccupied ones, and $p,q$ label either kind. A sum over $a$ includes the integral over any continuum. Matrix elements are written $X_{pq}=\langle\phi_p|\hat X|\phi_q\rangle$.

The projector on the occupied space, its kernel and the spin density are

$$
\hat P=\sum_i|\phi_i\rangle\langle\phi_i|,\qquad 
\gamma(\mathbf r,\mathbf r')=\sum_i\phi_i(\mathbf r)\phi_i^*(\mathbf r'),\qquad 
n_\sigma(\mathbf r)=\gamma(\mathbf r,\mathbf r). \tag{A2}
$$

By completeness, $\hat Q=1-\hat P$ projects on the unoccupied space. The Fock exchange operator $\hat K$ is defined with its minus sign included. Its kernel and the exchange energy of the channel are

$$
K(\mathbf r,\mathbf r')=-\gamma(\mathbf r,\mathbf r')\,w(\mathbf r,\mathbf r'),\qquad 
E_x=-\tfrac12\iint|\gamma|^2\,w\;d\mathbf r\,d\mathbf r'=\tfrac12\operatorname{Tr}(\hat P\hat K). \tag{A3}
$$

The operator $\hat K$ is Hermitian because $\gamma(\mathbf r',\mathbf r)=\gamma^*(\mathbf r,\mathbf r')$.

The energy $E$ of the determinant is the sum of its kinetic, external, Hartree and exchange energies. The first two are linear in $\hat P$. The last two are quadratic, so their factors $\tfrac12$ cancel on variation. A change $\delta\hat P$ in the channel therefore gives, to first order,

$$
\delta E=\operatorname{Tr}(\hat F\,\delta\hat P),\qquad 
\hat F=-\tfrac12\nabla^2+v_{\mathrm{ext}}+v_{\mathrm{Ha}}+\hat K=\hat h_s-\hat\Delta,\qquad 
\hat\Delta\equiv v-\hat K . \tag{A4}
$$

Thus $\hat F$ is the Fock operator built from the Kohn–Sham orbitals, and the Hermitian operator $\hat\Delta$ is the difference between local and non-local exchange.

## A.2 An identity that holds for any local potential

The Slater potential is defined by

$$
v_S(\mathbf r)=-\frac{1}{n_\sigma(\mathbf r)}\int|\gamma(\mathbf r,\mathbf r')|^2\,w(\mathbf r,\mathbf r')\,d\mathbf r' . \tag{A5}
$$

From Eq. (A3), the diagonal of the kernel of $\hat K\hat P$ is

$$
\langle\mathbf r|\hat K\hat P|\mathbf r\rangle=\int K(\mathbf r,\mathbf r')\,\gamma(\mathbf r',\mathbf r)\,d\mathbf r'=n_\sigma(\mathbf r)\,v_S(\mathbf r).
$$

Since $v$ is multiplicative, $\langle\mathbf r|v\hat P|\mathbf r\rangle=n_\sigma v$. Subtraction gives $\langle\mathbf r|\hat\Delta\hat P|\mathbf r\rangle=n_\sigma(v-v_S)$. We now insert $1=\hat P+\hat Q$ to the left of $\hat\Delta$ and expand both projectors in orbitals:

$$
n_\sigma(\mathbf r)\,[v(\mathbf r)-v_S(\mathbf r)]=\sum_{i,j}\phi_i(\mathbf r)\,\Delta_{ij}\,\phi_j^*(\mathbf r)+R(\mathbf r), \tag{A6}
$$

$$
R(\mathbf r)=\langle\mathbf r|\hat Q\hat\Delta\hat P|\mathbf r\rangle=\sum_{i,a}\phi_a(\mathbf r)\,\Delta_{ai}\,\phi_i^*(\mathbf r). \tag{A7}
$$

The left side of Eq. (A6) is real. The double sum over occupied orbitals is real because $\Delta_{ji}=\Delta_{ij}^*$. Hence the remainder $R$ is real, for complex orbitals as well as for real ones.

No condition has yet been placed on $v$. All reference to unoccupied orbitals is contained in $R$, and each of the next two sections leads to the condition $R=0$.

## A.3 First route: coinciding determinants

A determinant solves the Hartree–Fock equations when its Fock operator maps the occupied space into itself, that is, when $\hat Q\hat F\hat P=0$. The canonical Hartree–Fock orbitals then follow by diagonalising $\hat F$ within that space.

Assume that the exchange-only Kohn–Sham determinant coincides with a Hartree–Fock determinant. The two sets of occupied orbitals may differ by a unitary transformation, but they have the same projector in each spin channel. They therefore have the same $v_{\mathrm{Ha}}$ and the same $\hat K$, so the Hartree–Fock operator is the $\hat F$ of Eq. (A4).

The Kohn–Sham orbitals are eigenfunctions of $\hat h_s$, which gives $\hat Q\hat h_s\hat P=0$. Subtracting $\hat Q\hat F\hat P=0$ leaves

$$
\hat Q\hat\Delta\hat P=0,\qquad\text{that is,}\qquad \Delta_{ai}=0\ \text{ for each pair }(i,a). \tag{A8}
$$

Then $R=0$ by Eq. (A7). Dividing Eq. (A6) by $n_\sigma$ gives the **localised Hartree–Fock (LHF) potential**:

$$
\boxed{\;v(\mathbf r)=v_S(\mathbf r)+\frac{1}{n_\sigma(\mathbf r)}\sum_{i,j}^{\mathrm{occ}}\phi_i(\mathbf r)\,\phi_j^*(\mathbf r)\,\langle\phi_i|v-\hat K|\phi_j\rangle\;} \tag{A9}
$$

The orbital in the bra of the matrix element appears unconjugated in the prefactor, as the expansion of $\langle\mathbf r|\hat P\hat\Delta\hat P|\mathbf r\rangle$ requires.

Equation (A8) makes the whole kernel of $\hat Q\hat\Delta\hat P$ vanish, whereas Eq. (A9) makes its diagonal vanish. We take Eq. (A9), solved together with Eq. (A1), as the definition of the LHF potential whether or not Eq. (A8) holds. To find its meaning in the general case, hold the orbitals fixed and measure the violation of Eq. (A8) by

$$
S[v]=\sum_{i,a}|\Delta_{ai}|^2=\operatorname{Tr}(\hat P\hat\Delta\hat Q\hat\Delta). \tag{A10}
$$

Adding a real bounded function $f$ to $v$ changes $\Delta_{ai}$ into $\Delta_{ai}+f_{ai}$. The cross term is $2\operatorname{Re}\sum_{i,a}f_{ai}^*\Delta_{ai}$, with $f_{ai}^*=\int\phi_a f\phi_i^*\,d\mathbf r$. Using Eq. (A7) and the reality of $R$, we obtain

$$
S[v+f]=S[v]+2\int f\,R\;d\mathbf r+\sum_{i,a}|f_{ai}|^2 . \tag{A11}
$$

The last term is non-negative, so $v$ minimises $S$ if and only if $R=0$. The LHF potential is therefore the least-squares fit of a multiplicative potential to the occupied–unoccupied block of $\hat K$. At self-consistency, the minimum of $S$ is zero if and only if the determinant also solves the Hartree–Fock equations.

## A.4 Second route: a common energy denominator

The exchange-only optimised effective potential (OEP) is defined by requiring $E$ to be stationary under changes of the multiplicative potential in $\hat h_s$. Let that potential change by a small real function $u(\mathbf r)$. Mixing among occupied orbitals leaves $\hat P$ unchanged, so first-order perturbation theory, which applies because of the gap, gives

$$
\delta\hat P=\sum_{i,a}\frac{u_{ai}\,|\phi_a\rangle\langle\phi_i|+u_{ai}^*\,|\phi_i\rangle\langle\phi_a|}{\varepsilon_i-\varepsilon_a}. \tag{A12}
$$

Since $\hat h_s$ is diagonal in its own eigenfunctions, $F_{ai}=-\Delta_{ai}$. Inserting Eq. (A12) into Eq. (A4) yields

$$
\delta E=\sum_{i,a}\frac{u_{ai}\Delta_{ai}^*+u_{ai}^*\Delta_{ai}}{\varepsilon_a-\varepsilon_i}
=2\int u(\mathbf r)\operatorname{Re}\sum_{i,a}\frac{\phi_a(\mathbf r)\,\Delta_{ai}\,\phi_i^*(\mathbf r)}{\varepsilon_a-\varepsilon_i}\,d\mathbf r . \tag{A13}
$$

This vanishes for arbitrary $u$ when $v$ satisfies the OEP equation

$$
\operatorname{Re}\sum_{i,a}\frac{\phi_a(\mathbf r)\,\Delta_{ai}\,\phi_i^*(\mathbf r)}{\varepsilon_a-\varepsilon_i}=0 . \tag{A14}
$$

The **common-energy-denominator approximation (CEDA)** replaces each occupied–unoccupied difference $\varepsilon_a-\varepsilon_i$ in Eq. (A14) by one positive constant $D$. The left side becomes $\operatorname{Re}R/D$, which equals $R/D$ because $R$ is real. The condition is again $R=0$, and the value of $D$ drops out.

By Eq. (A6), the CEDA potential obeys Eq. (A9). The two routes thus define the same potential. If Eq. (A8) holds, each numerator in Eq. (A14) vanishes, and this potential solves the OEP equation as well.

## A.5 Unitary invariance and the diagonal part

Let $\phi_k'=\sum_i\phi_iU_{ik}$, where $U$ is a unitary $N\times N$ matrix. The relation $UU^\dagger=1$ gives $\gamma'=\gamma$, so $n_\sigma$, $\hat K$ and $v_S$ are unchanged. For a given $v$, the occupied block of $\hat\Delta$ transforms as $\Delta'=U^\dagger\Delta U$, and

$$
\sum_{k,l}\phi_k'\,\Delta'_{kl}\,\phi_l'^{\,*}
=\sum_{i,j}\phi_i\,(UU^\dagger\Delta\,UU^\dagger)_{ij}\,\phi_j^*
=\sum_{i,j}\phi_i\,\Delta_{ij}\,\phi_j^* . \tag{A15}
$$

Equation (A9) is therefore the same equation in each orthonormal basis of the occupied space. Its solutions are determined by $\hat P$.

The Krieger–Li–Iafrate (KLI) potential results when the common denominator is introduced in a different form of Eq. (A14). Suppose that the occupied levels are non-degenerate, and extend the sum over $a$ to all $p\ne i$. The added terms come in pairs,

$$
\frac{\phi_j\Delta_{ji}\phi_i^*}{\varepsilon_j-\varepsilon_i}+\frac{\phi_i\Delta_{ij}\phi_j^*}{\varepsilon_i-\varepsilon_j},
$$

with complex-conjugate numerators and opposite denominators. The real part of each pair is zero, so the extended equation is equivalent to Eq. (A14).

If each denominator of the extended sum is now replaced by $D$, the members of a pair add instead of cancelling. The condition becomes $R+\sum_{i\ne j}\phi_i\Delta_{ij}\phi_j^*=0$. In Eq. (A6) this removes the remainder together with the off-diagonal terms, leaving

$$
v^{\mathrm{KLI}}(\mathbf r)=v_S(\mathbf r)+\frac{1}{n_\sigma(\mathbf r)}\sum_i|\phi_i(\mathbf r)|^2\,\langle\phi_i|v^{\mathrm{KLI}}-\hat K|\phi_i\rangle . \tag{A16}
$$

The KLI equation is thus the part $i=j$ of Eq. (A9), with the matrix elements evaluated for the KLI potential itself. The CEDA keeps the cancellation of the occupied–occupied pairs, and the KLI replacement does not.

The diagonal sum is not invariant under mixing. For real orbitals, the contribution of a pair $\phi_1,\phi_2$ to it is

$$
\tfrac12(\Delta_{11}+\Delta_{22})(\phi_1^2+\phi_2^2)+\tfrac12(\Delta_{11}-\Delta_{22})(\phi_1^2-\phi_2^2).
$$

The mixed orbitals $(\phi_1\pm\phi_2)/\sqrt2$ have the diagonal elements $\tfrac12(\Delta_{11}+\Delta_{22})\pm\Delta_{12}$ and contribute

$$
\tfrac12(\Delta_{11}+\Delta_{22})(\phi_1^2+\phi_2^2)+2\Delta_{12}\,\phi_1\phi_2 .
$$

The second terms of these expressions differ in general. The full double sum in Eq. (A9) contains both of them.

## A.6 Existence, uniqueness and the additive constant

At fixed orbitals, Eq. (A9) is linear in $v$. Since $\langle\mathbf r|\hat Pv\hat P|\mathbf r\rangle=\int|\gamma(\mathbf r,\mathbf r')|^2v(\mathbf r')\,d\mathbf r'$, it can be written as

$$
\hat Lv=n_\sigma v_S-\langle\mathbf r|\hat P\hat K\hat P|\mathbf r\rangle,\qquad 
(\hat Lf)(\mathbf r)\equiv n_\sigma(\mathbf r)f(\mathbf r)-\int|\gamma(\mathbf r,\mathbf r')|^2f(\mathbf r')\,d\mathbf r' . \tag{A17}
$$

The relation $\hat P^2=\hat P$ gives $\int|\gamma|^2d\mathbf r'=n_\sigma$, so $\hat L$ annihilates constants. Together with the symmetry of $|\gamma|^2$, it also gives, for bounded $f$,

$$
\int f^*\,\hat Lf\,d\mathbf r=\tfrac12\iint|\gamma(\mathbf r,\mathbf r')|^2\,|f(\mathbf r)-f(\mathbf r')|^2\,d\mathbf r\,d\mathbf r' . \tag{A18}
$$

We add the premise that $\gamma$ is connected: space cannot be divided into two parts of non-zero volume between which $\gamma$ vanishes. Then $\hat Lf=0$ forces $f$ to be constant, and two solutions of Eq. (A9) differ by a constant.

To show that a solution exists, multiply Eq. (A9) by $\phi_k^*\phi_l$, integrate, and subtract $K_{kl}$ from both sides. The result is a system of $N^2$ linear equations,

$$
\Delta_{kl}-\sum_{i,j}M_{kl,ij}\,\Delta_{ij}=\langle\phi_k|v_S-\hat K|\phi_l\rangle,\qquad 
M_{kl,ij}=\int\frac{\phi_k^*\phi_l\,\phi_i\phi_j^*}{n_\sigma}\,d\mathbf r . \tag{A19}
$$

The matrix $M$ is Hermitian in the pair indices. The system is therefore solvable if its right side is orthogonal to the null vectors of $1-M$.

Given such a null vector $X$, define the bounded function $f=\sum_{i,j}\phi_iX_{ij}\phi_j^*/n_\sigma$. The equation $X=MX$ says that $X_{kl}=f_{kl}$, which implies $\hat Lf=0$. Hence $f$ is constant and $X_{kl}\propto\delta_{kl}$. The solvability condition is then that the right side of Eq. (A19) has zero trace, and by Eqs. (A3) and (A5) it does:

$$
\sum_k\langle\phi_k|v_S-\hat K|\phi_k\rangle=\int n_\sigma v_S\,d\mathbf r-\operatorname{Tr}(\hat P\hat K)=2E_x-2E_x=0 .
$$

The adjoint of a solution $\Delta$ is again a solution, so a Hermitian one can be chosen. Inserted into Eq. (A9), it gives a real $v$.

We take the highest occupied orbital $\phi_N$ to be non-degenerate and fix the constant by the convention

$$
\Delta_{NN}=\langle\phi_N|v-\hat K|\phi_N\rangle=0 . \tag{A20}
$$

Equation (A4) gives $F_{pp}=\varepsilon_p-\Delta_{pp}$. With this convention, the highest occupied Kohn–Sham level equals the expectation value of the Fock operator in its orbital.

For a finite system with exponentially decaying occupied orbitals, the convention also fixes the limit of $v$ at large distance. Written in orbitals, Eq. (A5) is

$$
v_S(\mathbf r)=-\sum_{i,j}\frac{\phi_i(\mathbf r)\phi_j^*(\mathbf r)}{n_\sigma(\mathbf r)}\int\frac{\phi_i^*(\mathbf r')\phi_j(\mathbf r')}{|\mathbf r-\mathbf r'|}\,d\mathbf r' .
$$

The multipole expansion of each integral is $\delta_{ij}/r+O(r^{-2})$, and each prefactor has modulus at most one. Thus $v_S=-1/r+O(r^{-2})$.

Along a direction in which one occupied orbital $\phi_m$ dominates, meaning that $\phi_i/\phi_m\to0$ for $i\ne m$, the second term of Eq. (A9) tends to $\Delta_{mm}$. The potential therefore tends to zero where $\phi_N$ dominates. In a nodal plane of $\phi_N$ in which another orbital $\phi_m$ dominates, it tends to $\Delta_{mm}$.

## A.7 Illustration: the orbital spectrum of a model of ethylene

### The model

We use a twelve-site valence model of the process gas ethylene, C₂H₄. Its structure and all its parameters are assumed, and the results are those of the model. The position $\mathbf r$ becomes a site label $\mu$, integrals become sums, the kinetic energy becomes a hopping matrix, and a multiplicative potential becomes a diagonal matrix. The algebra leading to Eqs. (A4)–(A20) carries over with these replacements.

The atoms lie in the $yz$ plane, with the C–C axis along $z$ and bond angles of $2\pi/3$. The assumed bond lengths are 1.3 Å for C–C and 1.1 Å for C–H. The orthonormal site orbitals fall into three classes of four:

- **H:** one orbital on each hydrogen atom.
- **T:** two hybrids on each carbon atom, pointing to its hydrogen atoms.
- **B:** two hybrids on each carbon atom, above and below the plane, which form two bent C–C bonds.

Each spin channel holds $N=6$ electrons. In SI form, the interaction is

$$
w_{\mu\nu}=\frac{e^2}{4\pi\epsilon_0\sqrt{d_{\mu\nu}^2+\ell^2}}, \tag{A21}
$$

where $d_{\mu\nu}$ is the distance between the atoms that carry the two sites and the assumed softening length $\ell$ is 1.3 Å. This gives $w_0=$ 11.08 eV on one atom and $w_{\mathrm{CC}}=$ 7.83 eV between the carbon atoms.

We specify the model by its Kohn–Sham matrix $\hat h_s$. The assumed diagonal elements are −6 eV on the hydrogen sites and −9 eV on the carbon sites. The off-diagonal elements are $-t$, with the assumed values below, and zero for the remaining pairs.

| Pair of sites | $t$ (eV) |
|---|---|
| H and T of one C–H bond | 7 |
| The two B sites of one bent bond | 6 |
| B sites on different carbon atoms and in different bent bonds | 3 |
| Any two hybrids of one carbon atom | 2 |
| T sites on different carbon atoms, on the same side of the axis | 1 |

The external site energies are defined as the diagonal of $\hat h_s$ minus $v_{\mathrm{Ha}}+v$, with $v$ the LHF potential found below. The orbitals of $\hat h_s$ and this potential are then self-consistent by construction. The other potentials are evaluated with the same fixed orbitals.

The orbitals are labelled by the point group $D_{2h}$ and numbered within the model. An $a_g$ orbital is even under the three reflections, and $b_{1u}$, $b_{2u}$ and $b_{3u}$ orbitals transform as $z$, $y$ and $x$. The $b_{2g}$ and $b_{3g}$ orbitals transform as $xz$ and $yz$. Diagonalisation gives five occupied orbitals that are even under reflection in the molecular plane. Above them lie the highest occupied orbital $\pi$ ($1b_{3u}$) and the lowest unoccupied orbital $\pi^*$ ($1b_{2g}$).

### The potential

The matrix $\gamma$ connects all twelve sites, so the solution of Eqs. (A17) and (A20) is unique. It therefore has the symmetry of the model and takes three values, $v(\mathrm H)$, $v(\mathrm T)$ and $v(\mathrm B)$.

The orbitals $\pi$ and $\pi^*$ have amplitudes $\pm\tfrac12$ on the B sites, with opposite signs on the two B sites of one carbon atom. The other occupied orbitals have equal amplitudes on those two sites. Since $w_{\mu\nu}$ depends on the atoms rather than on the individual hybrids, these orbitals drop out of $K_{\pi\pi}$ and $K_{\pi^*\pi^*}$. The remaining sums contain eight ordered pairs of sites on the same atom and eight on different atoms, each with weight $\tfrac1{16}$:

$$
K_{\pi\pi}=-\tfrac12(w_0+w_{\mathrm{CC}}),\qquad K_{\pi^*\pi^*}=-\tfrac12(w_0-w_{\mathrm{CC}}). \tag{A22}
$$

Equation (A20) gives $v(\mathrm B)=K_{\pi\pi}$. Equation (A17) on one H site and one T site then determines the other two values. The spin densities that enter are 0.394, 0.596 and 0.509 on the H, T and B sites.

The next table compares the result with the Slater potential and with the solutions of Eqs. (A14) and (A16), both under the convention (A20). In the last row, Eq. (A16) is solved after replacing $1a_g$ and $2a_g$ by their normalised sum and difference.

| Potential | H (eV) | T (eV) | B (eV) | $S$ (eV²) |
|---|---|---|---|---|
| LHF = CEDA | -8.865 | -9.410 | -9.455 | 0.0199 |
| OEP equation | -8.821 | -9.364 | -9.455 | 0.0201 |
| Slater | -9.412 | -10.067 | -9.511 | 0.0505 |
| KLI, canonical orbitals | -9.867 | -10.423 | -9.455 | 0.0845 |
| KLI, mixed orbitals | -8.195 | -8.746 | -9.455 | 0.0481 |

The LHF potential has the smallest $S$, as Eq. (A11) requires. This minimum is not zero, so the model satisfies Eq. (A9) without satisfying Eq. (A8). The largest deviation from the solution of the OEP equation is 0.047 eV for the LHF potential and 1.059 eV for the canonical KLI potential.

Because $\hat\Delta$ is totally symmetric, it does not couple orbitals of different symmetry. This leaves one off-diagonal pair in the occupied block, $1a_g$ and $2a_g$. With both orbitals positive on the hydrogen sites, their matrix element is 0.509 eV. On a T site, Eq. (A9) adds to the Slater value 0.520 eV from the diagonal terms and 0.136 eV from this pair.

The canonical KLI value on a T site differs from the LHF value by 1.013 eV in magnitude. This exceeds the omitted term, because the diagonal elements readjust in Eq. (A16). Mixing the two $a_g$ orbitals shifts the KLI value on that site by 1.677 eV and, by Eq. (A15), leaves the LHF value unchanged.

### The spectrum

The LHF column below lists the eigenvalues $\varepsilon_p$. The other columns list the first-order levels $\varepsilon_p+\langle\phi_p|\hat X-v|\phi_p\rangle$, where $\hat X$ is the OEP, canonical KLI, Slater or Fock exchange operator. All entries are in eV.

| Orbital | LHF | OEP | KLI | Slater | Fock |
|---|---|---|---|---|---|
| $1b_{2g}$ ($\pi^*$, empty) | -4.00 | -4.00 | -4.00 | -4.06 | 3.83 |
| $1b_{3u}$ ($\pi$) | -10.00 | -10.00 | -10.00 | -10.06 | -10.00 |
| $1b_{3g}$ | -13.00 | -12.96 | -14.01 | -13.60 | -13.40 |
| $1b_{2u}$ | -14.07 | -14.03 | -15.08 | -14.68 | -14.58 |
| $2a_g$ | -14.66 | -14.63 | -15.41 | -15.13 | -14.81 |
| $1b_{1u}$ | -16.03 | -15.98 | -16.98 | -16.62 | -16.87 |
| $1a_g$ | -22.22 | -22.21 | -22.49 | -22.43 | -22.87 |

The LHF entry minus the Fock entry is $\Delta_{pp}$. It is positive for the five lower occupied orbitals and zero for $\pi$ by Eq. (A20). For the empty orbital, Eq. (A22) gives

$$
\Delta_{\pi^*\pi^*}=v(\mathrm B)-K_{\pi^*\pi^*}=-w_{\mathrm{CC}} .
$$

The $\pi$–$\pi^*$ gap of the model is therefore 6.00 eV with the LHF potential and 13.83 eV with the Fock operator, the difference being the interaction $w_{\mathrm{CC}}$ between the two carbon atoms.